# Why a GGA cannot satisfy both one-electron and polarized-gas correlation limits: test program

```python
"""
Result under test: a correlation energy E = integral F(n, w), w = |grad n|^2,
cannot vanish for every fully polarized one-electron density and also give
the correlation energy of the fully polarized uniform electron gas.
n: density; rs: radius of the sphere holding one electron;
s = |grad n| / (2 (3 pi^2)^(1/3) n^(4/3)); tau: kinetic-energy density;
alpha: exponent of a normalized Gaussian density; D: functional derivative.
Atomic units inside, eV and angstrom in the output.
"""
import numpy as np
from scipy import constants, integrate, optimize, special
from pyscf.dft import libxc

EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10
PI = np.pi
PBE, LYP, LSDA = ",GGA_C_PBE", ",GGA_C_LYP", ",LDA_C_PW_MOD"


def correlation(name, density, gradient, polarized=True):
    """Energy per electron, dF/dn_up and dF/d|grad n_up|^2 from libxc."""
    density = np.atleast_1d(np.asarray(density, float))
    grad = np.zeros((3, density.size))
    gradient = np.asarray(gradient, float)
    if gradient.ndim == 2:
        grad[:] = gradient
    else:
        grad[0] = gradient
    total = np.vstack([density, grad])
    up, down = (total, 0 * total) if polarized else (total / 2, total / 2)
    if name == LSDA:
        exc, vxc = libxc.eval_xc(name, (up[0], down[0]), spin=1, deriv=1)[:2]
        return exc, vxc[0][:, 0], None
    exc, vxc = libxc.eval_xc(name, (up, down), spin=1, deriv=1)[:2]
    return exc, vxc[0][:, 0], vxc[1][:, 0]


def density_of(rs):
    return 3 / (4 * PI * rs**3)


def reduced_gradient(n, g):
    return g / (2 * (3 * PI**2) ** (1 / 3) * n ** (4 / 3))


def gaussian(r, alpha):
    return (alpha / PI) ** 1.5 * np.exp(-alpha * r**2)


def match_gaussian(n, g):
    """Exponent and radius at which a one-electron Gaussian has this n and g."""
    target = reduced_gradient(n, g) * (3 * PI**2) ** (1 / 3) / np.sqrt(PI)
    x = optimize.brentq(lambda y: y * np.exp(y**2 / 3) - target, 0, 10,
                        xtol=1e-14)
    alpha = PI * (n * np.exp(x**2)) ** (2 / 3)
    return alpha, x / np.sqrt(alpha)


# Every tried pair (rs, s) is found in a one-electron Gaussian.
for rs_try in (0.5, 4.0, 30.0):
    for s_try in (0.01, 0.5, 3.0):
        n_try = density_of(rs_try)
        g_try = s_try * 2 * (3 * PI**2) ** (1 / 3) * n_try ** (4 / 3)
        a_try, r_try = match_gaussian(n_try, g_try)
        h = 1e-4 / np.sqrt(a_try)
        slope = (gaussian(r_try + h, a_try) - gaussian(r_try - h, a_try)) / (2 * h)
        assert abs(gaussian(r_try, a_try) / n_try - 1) < 1e-9
        assert abs(-slope / g_try - 1) < 1e-5

# A real slowly varying polarized gas: Bloch states in a cosine potential.
MU, V0, PERIOD = 5 / EV, 0.5 / EV, 40 / ANG


def cosine_gas(period, z):
    q = 2 * PI / period
    size = int(1.6 * np.sqrt(2 * MU) / q) + 8
    waves = q * np.arange(-size, size + 1)
    off = np.full(2 * size, V0 / 2)
    samples = 200
    n, dn, tau = np.zeros((3, len(z)))
    for k in ((np.arange(samples) + 0.5) / samples - 0.5) * q:
        ham = np.diag(0.5 * (k + waves) ** 2) + np.diag(off, 1) + np.diag(off, -1)
        energy, coef = np.linalg.eigh(ham)
        filled = energy < MU
        room, coef = MU - energy[filled], coef[:, filled]
        phase = np.exp(1j * np.outer(z, k + waves))
        psi = phase @ coef
        dpsi = (phase * (1j * (k + waves))) @ coef
        n += abs(psi) ** 2 @ room / (2 * PI)
        dn += 2 * np.real(psi.conj() * dpsi) @ room / (2 * PI)
        tau += 0.5 * abs(dpsi) ** 2 @ room / (2 * PI)
        tau += abs(psi) ** 2 @ room**2 / (4 * PI)
    return np.array([n, dn, tau]) * q / (2 * PI * samples)


deviation = []
for length in (PERIOD / 2, PERIOD):
    z = np.linspace(0, length, 17)
    local = (2 * (MU - V0 * np.cos(2 * PI * z / length))) ** 1.5 / (6 * PI**2)
    deviation.append(np.max(abs(cosine_gas(length, z)[0] / local - 1)))
assert deviation[1] < 0.35 * deviation[0] and deviation[1] < 0.01

step = 0.01
gas = cosine_gas(PERIOD, PERIOD / 4 + np.array([-step, 0, step]))
n0, g0, tau_gas = gas[0, 1], abs(gas[1, 1]), gas[2, 1]
assert abs((gas[0, 2] - gas[0, 0]) / (2 * step) / gas[1, 1] - 1) < 1e-4
rs0, s0 = (3 / (4 * PI * n0)) ** (1 / 3), reduced_gradient(n0, g0)
alpha, r0 = match_gaussian(n0, g0)
norm = integrate.quad(lambda r: 4 * PI * r**2 * gaussian(r, alpha),
                      0, 8 / np.sqrt(alpha))[0]
assert abs(norm - 1) < 1e-8
h = 1e-3
d_orbital = (np.sqrt(gaussian(r0 + h, alpha))
             - np.sqrt(gaussian(r0 - h, alpha))) / (2 * h)
tau_one, tau_w = 0.5 * d_orbital**2, g0**2 / (8 * n0)
assert abs(tau_w / tau_one - 1) < 1e-4
assert tau_w / tau_gas < 0.01

# PBE contains the polarized uniform gas.
eps_uniform = correlation(LSDA, n0, 0.0)[0][0]
eps_matched = correlation(PBE, n0, g0)[0][0]
assert abs(correlation(PBE, n0, 0.0)[0][0] / eps_uniform - 1) < 1e-5

# Integrated energies of one-electron densities.
nodes, weights = np.polynomial.legendre.leggauss(400)


def radial_energy(name, density, slope, radius):
    r, w = radius * (nodes + 1) / 2, radius * weights / 2
    return np.sum(w * 4 * PI * r**2 * density(r)
                  * correlation(name, density(r), slope(r))[0])


def gaussian_energy(name, a, radius):
    return radial_energy(name, lambda r: gaussian(r, a),
                         lambda r: -2 * a * r * gaussian(r, a), radius)


radius = 4.2 / np.sqrt(alpha)
e_gauss = {name: gaussian_energy(name, alpha, radius) for name in (LSDA, PBE, LYP)}
e_hydrogen = {name: radial_energy(name, lambda r: np.exp(-2 * r) / PI,
                                  lambda r: -2 * np.exp(-2 * r) / PI, 12.0)
              for name in (LSDA, PBE, LYP)}
lyp_polarized = correlation(LYP, n0, 0.0)[0][0]
lyp_unpolarized = correlation(LYP, n0, 0.0, polarized=False)[0][0]
pw_unpolarized = correlation(LSDA, n0, 0.0, polarized=False)[0][0]
assert abs(e_gauss[LYP]) < 1e-6 and abs(e_hydrogen[LYP]) < 1e-6
assert abs(lyp_polarized) < 1e-6 and lyp_unpolarized < -1e-3
assert e_gauss[PBE] < -1e-3 and e_hydrogen[PBE] < -1e-3

# Functional derivative: energy change of a normalized family of densities.
delta = 1e-3
direct = (gaussian_energy(PBE, alpha * (1 + delta), radius)
          - gaussian_energy(PBE, alpha * (1 - delta), radius)) / (2 * delta * alpha)
r, w = radius * (nodes + 1) / 2, radius * weights / 2


def radial_flux(x):
    slope = -2 * alpha * x * gaussian(x, alpha)
    return x**2 * 2 * correlation(PBE, gaussian(x, alpha), slope)[2] * slope


h = 2e-3
v_n = correlation(PBE, gaussian(r, alpha), -2 * alpha * r * gaussian(r, alpha))[1]
r2_derivative = r**2 * v_n - (radial_flux(r + h) - radial_flux(r - h)) / (2 * h)
change = gaussian(r, alpha) * (1.5 / alpha - r**2)
from_derivative = np.sum(w * 4 * PI * r2_derivative * change)
assert abs(from_derivative / direct - 1) < 1e-3

# One electron in two distant lobes: same n, gradient and curvature along the
# gradient at the two test points, different transverse curvature.
SEPARATION = 12 / np.sqrt(alpha)
b1, b2 = 1.5 * alpha, 3 * alpha
lobes = ((2 / 3, b1, 0.0), (1 / 3, b2, SEPARATION))
assert abs(sum(weight for weight, b, c in lobes) - 1) < 1e-12


def lobe_density(points):
    n, grad = np.zeros(len(points)), np.zeros((3, len(points)))
    for weight, b, centre in lobes:
        shift = points - np.array([0, centre, 0])
        exponents = np.array([alpha, b, b])
        part = weight * np.sqrt(np.prod(exponents)) / PI**1.5
        part = part * np.exp(-(shift**2) @ exponents)
        n += part
        grad += -2 * (exponents * shift).T * part
    return n, grad


def local_derivative(point):
    h = 0.01
    n, grad = lobe_density(point[None, :])
    value = correlation(PBE, n, grad)[1][0]
    for axis in range(3):
        move = np.zeros(3)
        move[axis] = h
        n, grad = lobe_density(np.array([point + move, point - move]))
        flux = 2 * correlation(PBE, n, grad)[2] * grad[axis]
        value -= (flux[0] - flux[1]) / (2 * h)
    return value


point1, point2 = np.array([r0, 0, 0]), np.array([r0, SEPARATION, 0])
n_pair, grad_pair = lobe_density(np.array([point1, point2]))
assert np.allclose(n_pair, n0, rtol=1e-8)
assert np.allclose(abs(grad_pair[0]), g0, rtol=1e-8)
d1, d2 = local_derivative(point1), local_derivative(point2)
f_w = correlation(PBE, n0, g0)[2][0]
predicted = 8 * f_w * n0 * (b1 - b2)
assert abs((d1 - d2) / predicted - 1) < 1e-3 and abs(predicted) > 1e-3

# Variational proof that the polarized uniform gas has correlation.
# Lengths in units of rs: bcc lattice with one electron per site.
volume = 4 * PI / 3
side = (2 * volume) ** (1 / 3)
index = np.arange(-12, 13)
grid = np.array(np.meshgrid(index, index, index)).reshape(3, -1).T
sites = side * np.vstack([grid, grid + 0.5])
distance = np.linalg.norm(sites, axis=1)
distance = distance[distance > 1e-9]
even = grid[(grid.sum(axis=1) % 2 == 0) & (np.abs(grid).sum(axis=1) > 0)]
shells, counts = np.unique((even**2).sum(axis=1), return_counts=True)
g_length = 2 * PI / side * np.sqrt(shells)


def madelung(split):
    real = np.sum(special.erfc(split * distance) / distance)
    recip = 4 * PI / volume * np.sum(
        counts * np.exp(-(g_length**2) / (4 * split**2)) / g_length**2)
    return 0.5 * (real + recip - 2 * split / np.sqrt(PI)
                  - PI / (split**2 * volume))


M = madelung(1.2)
assert abs(M - madelung(1.7)) < 1e-9
half_gap = distance.min() / 2
R2 = 1 / 3 - 1 / (2 * PI**2)

# Smeared crystal: Fourier sum minus self-energy against the closed form.
r, w = half_gap * (nodes + 1) / 2, half_gap * weights / 2
shell_charge = 2 / half_gap * np.sin(PI * r / half_gap) ** 2
enclosed = r / half_gap - np.sin(2 * PI * r / half_gap) / (2 * PI)
form = np.sinc(np.outer(g_length, r) / PI) @ (w * shell_charge)
fourier = 2 * PI / volume * np.sum(counts * form**2 / g_length**2)
self_energy = np.sum(w * shell_charge * enclosed / r)
assert abs(np.sum(w * shell_charge * r**2) - R2 * half_gap**2) < 1e-10
assert abs(fourier - self_energy - (M + R2 * half_gap**2 / 2)) < 1e-6
x = np.linspace(0, half_gap, 4001)
u = np.sqrt(2 / half_gap) * np.sin(PI * x / half_gap)
kinetic = 0.5 * np.sum(np.diff(u) ** 2) / (x[1] - x[0])
assert abs(kinetic / (PI**2 / (2 * half_gap**2)) - 1) < 1e-5


def determinant_energy(rs):
    kappa = (6 * PI**2 * density_of(rs)) ** (1 / 3)
    return 0.3 * kappa**2 - 3 * kappa / (4 * PI)


# Plane-wave determinant from its momentum sphere and its exchange hole.
kappa = (6 * PI**2 * density_of(5.0)) ** (1 / 3)
x = (np.arange(400000) + 0.5) * 1e-3
hole = np.sum(9 * special.spherical_jn(1, x) ** 2 / x**1) * 1e-3
exchange = -2 * PI * density_of(5.0) / kappa**2 * hole
motion = integrate.quad(lambda k: 0.5 * k**4, 0, kappa)[0] / (kappa**3 / 3)
assert abs(motion + exchange - determinant_energy(5.0)) < 1e-5


def crystal_terms(rs):
    b = min((PI**2 * rs**3 / R2) ** 0.25, half_gap * rs)
    return b, PI**2 / (2 * b**2), M / rs, R2 * b**2 / (2 * rs**3)


def upper_bound(rs):
    return sum(crystal_terms(rs)[1:]) - determinant_energy(rs)


rs_sign = optimize.brentq(upper_bound, 5, 60)
assert all(upper_bound(v) < 0 for v in np.geomspace(1.001 * rs_sign, 1e5, 300))
for v in (30.0, 60.0, 100.0, 200.0):
    assert correlation(LSDA, density_of(v), 0.0)[0][0] < upper_bound(v)
rs_low = 50 / ANG
b_low, t_low, m_low, smear_low = crystal_terms(rs_low)
eps_low = correlation(LSDA, density_of(rs_low), 0.0)[0][0]


def show(label, value, unit="", digits=4):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}".rstrip())


show("gas chemical potential", MU * EV, "eV", 2)
show("gas potential amplitude", V0 * EV, "eV", 2)
show("gas period", PERIOD * ANG, "angstrom", 1)
print(f"gas largest deviation from local density, half period: {deviation[0]:.2e}")
print(f"gas largest deviation from local density, full period: {deviation[1]:.2e}")
show("matched density n", n0 / ANG**3, "1/angstrom^3", 6)
show("matched gradient", g0 / ANG**4, "1/angstrom^4", 6)
show("matched rs", rs0 * ANG, "angstrom")
show("matched s", s0, "", 5)
show("Gaussian exponent alpha", alpha / ANG**2, "1/angstrom^2", 5)
show("Gaussian matching radius", r0 * ANG, "angstrom", 5)
show("tau_W/tau, one electron", tau_w / tau_one, "", 5)
print(f"tau_W/tau, gas: {tau_w / tau_gas:.3e}")
show("eps_c polarized uniform gas", eps_uniform * EV, "eV", 5)
show("eps_c PBE at matched point", eps_matched * EV, "eV", 5)
show("eps_c PBE at matched point", eps_matched, "hartree", 6)
for name, tag in ((LSDA, "LSDA"), (PBE, "PBE"), (LYP, "LYP")):
    show(f"E_c matched Gaussian, {tag}", e_gauss[name] * EV, "eV")
for name, tag in ((LSDA, "LSDA"), (PBE, "PBE"), (LYP, "LYP")):
    show(f"E_c hydrogen atom, {tag}", e_hydrogen[name] * EV, "eV")
show("E_c hydrogen atom, PBE", e_hydrogen[PBE], "hartree", 6)
show("eps_c LYP, polarized gas", lyp_polarized * EV, "eV")
show("eps_c LYP, unpolarized gas", lyp_unpolarized * EV, "eV")
show("eps_c PW92, unpolarized gas", pw_unpolarized * EV, "eV")
show("lobe separation", SEPARATION * ANG, "angstrom", 2)
show("lobe 1 transverse exponent", b1 / ANG**2, "1/angstrom^2", 5)
show("lobe 2 transverse exponent", b2 / ANG**2, "1/angstrom^2", 5)
show("D1 - D2 for PBE, finite differences", (d1 - d2) * EV, "eV", 5)
show("D1 - D2 for PBE, formula", predicted * EV, "eV", 5)
show("bcc constant M (energy times rs, atomic units)", M, "", 6)
show("largest sphere radius over rs", half_gap, "", 5)
show("bound negative above rs", rs_sign * ANG, "angstrom", 3)
show("low-density example rs", rs_low * ANG, "angstrom", 2)
show("crystal orbital radius b", b_low * ANG, "angstrom", 2)
show("crystal kinetic energy", t_low * EV, "eV", 5)
show("crystal point-charge energy", m_low * EV, "eV", 5)
show("crystal smearing energy", smear_low * EV, "eV", 5)
show("plane-wave determinant energy", determinant_energy(rs_low) * EV, "eV", 5)
show("upper bound on eps_c", upper_bound(rs_low) * EV, "eV", 5)
show("upper bound on eps_c", upper_bound(rs_low), "hartree", 6)
show("PW92 eps_c at this rs", eps_low * EV, "eV", 5)
print("every check passed")
```

Running it gives:

```
gas chemical potential: 5.00 eV
gas potential amplitude: 0.50 eV
gas period: 40.0 angstrom
gas largest deviation from local density, half period: 1.17e-03
gas largest deviation from local density, full period: 2.91e-04
matched density n: 0.025387 1/angstrom^3
matched gradient: 0.000597 1/angstrom^4
matched rs: 2.1107 angstrom
matched s: 0.01294
Gaussian exponent alpha: 0.27146 1/angstrom^2
Gaussian matching radius: 0.04333 angstrom
tau_W/tau, one electron: 1.00000
tau_W/tau, gas: 1.757e-04
eps_c polarized uniform gas: -0.47182 eV
eps_c PBE at matched point: -0.47173 eV
eps_c PBE at matched point: -0.017336 hartree
E_c matched Gaussian, LSDA: -0.3688 eV
E_c matched Gaussian, PBE: -0.1892 eV
E_c matched Gaussian, LYP: 0.0000 eV
E_c hydrogen atom, LSDA: -0.6037 eV
E_c hydrogen atom, PBE: -0.1626 eV
E_c hydrogen atom, LYP: 0.0000 eV
E_c hydrogen atom, PBE: -0.005976 hartree
eps_c LYP, polarized gas: 0.0000 eV
eps_c LYP, unpolarized gas: -0.4432 eV
eps_c PW92, unpolarized gas: -0.8684 eV
lobe separation: 23.03 angstrom
lobe 1 transverse exponent: 0.40719 1/angstrom^2
lobe 2 transverse exponent: 0.81439 1/angstrom^2
D1 - D2 for PBE, finite differences: -0.53632 eV
D1 - D2 for PBE, formula: -0.53634 eV
bcc constant M (energy times rs, atomic units): -0.895929
largest sphere radius over rs: 0.87944
bound negative above rs: 11.694 angstrom
low-density example rs: 50.00 angstrom
crystal orbital radius b: 38.98 angstrom
crystal kinetic energy: 0.02474 eV
crystal point-charge energy: -0.25802 eV
crystal smearing energy: 0.02474 eV
plane-wave determinant energy: -0.16090 eV
upper bound on eps_c: -0.04764 eV
upper bound on eps_c: -0.001751 hartree
PW92 eps_c at this rs: -0.05902 eV
every check passed
```
